Contact of a rough polishing pad with a flat wafer: exponential asperity heights and Preston's law

1. What I want to show

A pad with summits of radius R and an exponential height distribution of scale σ is pressed against a flat wafer with nominal pressure p. I want the real contact area A_r as a fraction of the nominal area A_n, and the mean pressure p_m = p A_n/A_r inside the contacts. The results will be

A_r/A_n = √π (p/E*) √(R/σ),  p_m = E* √(σ/(πR)).

The second expression does not contain p. I then want to know what this implies for the removal rate in chemical mechanical planarisation, and when the pad texture enters the Preston coefficient.

2. Premises and conventions

(a) The wafer is rigid, flat and smooth. The pad is linearly elastic with Young's modulus E and Poisson ratio ν, and I define E* = E/(1 − ν²).

(b) The pad carries η summits per unit nominal area. Near its top each summit is a paraboloid of radius of curvature R, the same for all.

(c) Summit heights z are measured from a reference plane in the pad, positive towards the wafer. Their probability density is (1/σ) exp(−z/σ) for z ≥ 0, and zero for z < 0.

(d) The wafer surface lies at a distance d ≥ 0 from the reference plane. A summit touches if z > d, and its compression is then δ = z − d.

(e) Contacts are frictionless and free of adhesion, and their radius a is small compared with R, so that each summit responds as an elastic half-space. The load on one summit does not displace the others. All the load is carried by the summits, none by the slurry.

Pressures are positive in compression. I write q for the local pressure inside a contact, to keep it apart from the nominal pressure p.

3. One summit

At distance r from its axis, the undeformed summit has height z − r²/(2R). The wafer sits at height d, so inside the contact the pad surface must be pushed down by

u(r) = δ − r²/(2R),  r ≤ a.  (1)

For a half-space, Boussinesq's solution gives the displacement due to a normal pressure q:

u = (1/(πE*)) ∫ q dA′/ℓ,  (2)

where ℓ is the distance from the point considered to the area element dA′. I try Hertz's pressure,

q(r) = q₀ √(1 − r²/a²).  (3)

To evaluate (2) at a point at radius r, I use polar coordinates (ℓ, φ) centred on that point, with φ measured from the outward radial direction. Then dA′ = ℓ dℓ dφ, and the factor ℓ cancels. Joining the directions φ and φ + π gives a whole chord, along which a signed coordinate t replaces ℓ, while φ runs from 0 to π. The squared distance of a chord point from the axis is r² + 2rt cos φ + t², so

q = (q₀/a) √(a² − r² sin²φ − (t + r cos φ)²).

Along the chord this is a semicircle in t of squared radius a² − r² sin²φ, multiplied by q₀/a. Its integral is (q₀/a)(π/2)(a² − r² sin²φ). Integrating over φ, with ∫ sin²φ dφ = π/2, I get

u(r) = (1/(πE*)) (q₀/a) (π/2) (πa² − πr²/2) = πq₀(2a² − r²)/(4E*a).  (4)

This is a parabola in r, as (1) demands. Equal coefficients of r² require πq₀/(4E*a) = 1/(2R), and equal constants require πq₀a/(2E*) = δ. Hence

q₀ = 2E*a/(πR),  a² = Rδ.  (5)

The remaining condition, that the surfaces do not overlap outside r = a, is met by Hertz's theorem. The contact area of the summit is therefore

A₁ = πa² = πRδ.  (6)

Its load is the integral of (3) over the spot. With x = r/a,

F₁ = 2πa²q₀ ∫₀¹ x√(1 − x²) dx = (2/3)πa²q₀ = (4/3) E* √R δ^(3/2).  (7)

The last step inserts (5). Area grows as δ and load as δ^(3/2), so for a single summit the mean pressure F₁/A₁ rises as √δ. A load-independent mean pressure has to come from the population of summits.

4. The population of contacts

The number of summits per unit nominal area with compression between δ and δ + dδ follows from premise (c) at z = d + δ:

dn = η (1/σ) e^(−(d+δ)/σ) dδ = [η e^(−d/σ)] (1/σ) e^(−δ/σ) dδ.  (8)

The separation d appears in the bracket alone. The bracket is the number n of contacts per unit nominal area, because the remaining factor integrates to 1. That remaining factor is the distribution of compressions among the contacts, and it does not depend on d.

This is the step on which everything rests. When I push the wafer closer, existing contacts are compressed further, but new lightly compressed ones join them, and the exponential law makes the two changes balance. The number of contacts changes, while their statistics do not. In particular, the mean compression is σ at every separation d ≥ 0.

5. Real area and load

Summing (6) over the population (8) gives the real area fraction:

A_r/A_n = n πR ∫₀^∞ δ e^(−δ/σ) dδ/σ = n πRσ.  (9)

Summing (7) gives the nominal pressure:

p = n (4/3)E*√R ∫₀^∞ δ^(3/2) e^(−δ/σ) dδ/σ = n (4/3)E*√R σ^(3/2) Γ(5/2).

Since Γ(5/2) = (3/2)(1/2)√π = 3√π/4, the factor 4/3 cancels and

p = n √π E* √R σ^(3/2).  (10)

Both quantities are proportional to n. Dividing (9) by (10) removes n, and with it η and d:

A_r/A_n = √π (p/E*) √(R/σ).  (11)

The mean pressure in the real contacts is the total load divided by the total real area:

p_m = p/(A_r/A_n) = E* √(σ/(πR)).  (12)

These are the two results announced in section 1. A stiffer pad, sharper summits or a larger height scale raises p_m and lowers the contact fraction at given p.

6. Separation and range of load

With n = η e^(−d/σ), equation (10) becomes

p = p₀ e^(−d/σ),  p₀ = √π η E* √R σ^(3/2),  (13)

or d = σ ln(p₀/p). The premise d ≥ 0 is thus the same as p ≤ p₀. At p = p₀ every summit touches, and no new contacts are left to join at a higher load. The argument of section 4 therefore covers loads up to p₀. The summit density η sets this limit and the separation, although it is absent from (11) and (12).

7. The distribution of local pressure

Removal at a point of the wafer may depend on the local pressure there, so the mean p_m is not enough. I need the part of the real area on which q exceeds a chosen value s.

From (5), the peak pressure of a spot satisfies q₀² = 4E*²δ/(π²R). It reaches s at the compression

δ_s = π²Rs²/(4E*²).  (14)

Spots with δ < δ_s contribute nothing. In a spot with δ > δ_s, the condition q > s means r² < a²(1 − s²/q₀²). Because s²/q₀² = δ_s/δ, the area that meets it is

πRδ(1 − δ_s/δ) = πR(δ − δ_s).

I sum over the contacts and substitute δ = δ_s + y:

n πR ∫₀^∞ y e^(−(δ_s+y)/σ) dy/σ = n πRσ e^(−δ_s/σ).

Division by (9) gives the fraction of real area on which q exceeds s. By (12), R/(E*²σ) = 1/(πp_m²), so δ_s/σ = πs²/(4p_m²) and

P(q > s) = exp(−πs²/(4p_m²)).  (15)

The corresponding density is minus the derivative,

g(s) = (πs/(2p_m²)) exp(−πs²/(4p_m²)),  (16)

which is a Rayleigh distribution. Its one parameter is p_m. The whole distribution of local pressure, and not just its mean, is therefore independent of load.

As a check, the mean of q is the integral of (15) over s from 0 to ∞. This Gaussian integral equals (√π/2)(2p_m/√π) = p_m, in agreement with (12).

8. From contact to removal rate

Now I let the wafer slide over the pad at constant speed v, and add three premises.

(f) Where the local pressure is q, the film loses a depth w(q) per unit sliding length. Outside the contacts it loses nothing.

(g) Over the polishing time, the path of each wafer point samples the pad surface evenly: the share of path length spent at a given local pressure equals the share of pad area at that pressure.

(h) Sliding and wear leave the pad texture and the normal contact problem unchanged, and w does not itself depend on p or v.

In a time t the point travels a length vt. By (g), a part A_r/A_n of this length lies under contacts, where the mean loss per length is

⟨w⟩ = ∫₀^∞ w(s) g(s) ds.

I assume that w is such that this integral is finite. The removal rate, as depth per time, is then

H = v (A_r/A_n) ⟨w⟩ = (⟨w⟩/p_m) p v.  (17)

This is Preston's law H = K_p p v with

K_p = ⟨w⟩/p_m.  (18)

Neither ⟨w⟩ nor p_m depends on p. The rate is therefore linear in nominal pressure whatever the form of w(q), even if the local law is far from linear. More load supplies more contacts of the same kind.

9. When does texture set K_p?

To see how K_p depends on the pad, I take a power law w(q) = C q^m with m ≥ 0 and C independent of the pad. The substitution y = πs²/(4p_m²) turns the average over (16) into a gamma function:

⟨q^m⟩ = (2p_m/√π)^m ∫₀^∞ y^(m/2) e^(−y) dy = Γ(1 + m/2) (2p_m/√π)^m.

Hence

K_p = C Γ(1 + m/2) (2/√π)^m p_m^(m−1).  (19)

Three cases follow.

m = 0: the loss per length has the fixed value C = w₀ wherever there is contact. Then

K_p = w₀/p_m = √π (w₀/E*) √(R/σ).  (20)

The coefficient is set by the pad through R/σ and E*. A softer pad removes faster, because it makes more contact.

m = 1: here Γ(3/2) = √π/2, and (19) reduces to K_p = C. Texture and modulus drop out. A local law linear in pressure adds up to the total load, however the load is shared among the summits.

0 < m < 1: K_p still falls as p_m rises, but more weakly than for m = 0. For m > 1 the trend reverses, and K_p rises with p_m.

So linearity in p follows from the exponential heights for every w(q) admitted above, whereas control of K_p by texture needs a further premise about w(q). Within the power laws, that premise is m ≠ 1.

10. Illustration: a pad softened at 60 °C

I take a model pad at 60 °C with an assumed modulus E = 100 MPa and an assumed Poisson ratio ν = 0.4. Its texture is also assumed: R = 100 µm, σ = 4 µm and η = 100 summits per mm². For comparison I use the same pad at 25 °C, with the same ν and texture but an assumed modulus of 300 MPa. The nominal pressure is p = 20 kPa and the sliding speed v = 1 m/s.

For the warm pad E* = 119 MPa. Equation (12) gives the mean contact pressure

p_m = 13.4 MPa,

and (11) gives the contact fraction

A_r/A_n = 0.00149.

From (13), p₀ = 1.69 MPa. The chosen load lies below this limit, as premise (d) requires. The separation is d = 17.7 µm, and there are n = 1.18 contacts per mm². Since the mean of a² = Rδ is Rσ, the root-mean-square contact radius is √(Rσ) = 20.0 µm. This is 0.200 of the summit radius and 0.0218 of the length 1/√n that measures the spacing of contacts. Both ratios are below one quarter.

For the removal rate I choose the case m = 0 and assume that contact removes 2 nm of film per mm of sliding, at either temperature. Then (20) gives

K_p = 1.49 × 10⁻¹³ Pa⁻¹,

and the model film is removed at

H = K_p p v = 2.98 nm/s.

The cooler pad has p_m = 40.3 MPa, a contact fraction of 4.96 × 10⁻⁴ and a rate of 0.993 nm/s. Softening thus multiplies both the contact fraction and the rate by 3.00, the inverse ratio of the moduli. With m = 1/2 and an unchanged C, (19) would give a factor of 1.73 in the rate, and with m = 1 none at all.

Finally, I double the load on the warm pad to 40.0 kPa. The wafer moves closer by σ ln 2 = 2.77 µm, and the number of contacts, the real area and the removal rate all double. The mean contact pressure stays at 13.4 MPa.